**Numerical test of the two-electron exchange bound**

For a spin-unpolarized two-electron density $n$, the program tests $E_x/E_x^{\rm LDA}\le C_1/(2^{1/3}A)$. Here $A$ is the LDA exchange constant and $C_1$ is the largest one-electron ratio of the Hartree energy $U$ to $I=\int n^{4/3}d^3r$. It obtains $C_1=1.091817$ from the Lane–Emden equation of index 3 and asserts agreement with quadrature of the profile. A direct maximization over 120 constant-density shells, which does not use the Euler equation, reaches 1.091738 from below. Explicit antisymmetrized expectation values confirm $E_x=-U$ for one electron, $E_x=-U/2$ for a pair, and spin scaling for a three-electron case. The resulting bound is 1.17333, or 1.17353 if the rounded 1.092 is used, and all the two-electron densities tried obey it within quadrature error. Evaluations with libxc assert that SCAN at $\alpha=0$ stays at or below 1.174 on the sampled values of $s$. For a rippled two-electron ball the exact ratio is 1.0399, while SCAN gives 1.1053 and PBE gives 1.5718, which breaks the bound.

## Check in Python

```python
"""Exchange bound for two-electron densities (Hartree atomic units).

Result under test: for a spin-unpolarized two-electron density n,
    E_x[n] / E_x_LDA[n] <= C1 / (2**(1/3) * A),
U = Hartree energy, I = integral of n**(4/3), E_x_LDA = -A*I,
C1 = largest U/I for one electron = 3 pi (4 pi omega)**(-2/3),
omega = -xi1**2 theta'(xi1) for the Lane-Emden function theta of index 3.
A semilocal functional has enhancement factor F(s) at alpha = 0, where
s = |grad n| / (2 (3 pi^2)**(1/3) n**(4/3)).
"""
from itertools import permutations, product
import numpy as np
from scipy.integrate import solve_ivp, quad, trapezoid, cumulative_trapezoid
from scipy.optimize import minimize
from scipy.special import erf, spherical_jn
from pyscf.dft import numint

pi = np.pi
A = 0.75 * (3 / pi) ** (1 / 3)

# LDA constant from the exchange hole of the uniform gas at density 1
y = np.linspace(1e-6, 1000, 1000001)
k_fermi = (3 * pi**2) ** (1 / 3)
hole_integral = trapezoid(spherical_jn(1, y) ** 2 / y, y)
A_from_hole = 9 * pi / k_fermi**2 * hole_integral
assert abs(A_from_hole - A) < 1e-5  # truncated oscillating tail


def radial_integrals(r, n):
    """Electron number, Hartree energy and integral of n^(4/3)."""
    charge = cumulative_trapezoid(4 * pi * r**2 * n, r, initial=0)
    hartree = trapezoid(4 * pi * r * n * charge, r)
    return charge[-1], hartree, trapezoid(4 * pi * r**2 * n ** (4 / 3), r)


# Lane-Emden function of index 3
def lane_emden(x, f):
    return [f[1], -f[0] ** 3 - 2 * f[1] / x]


def surface(x, f):
    return f[0]


surface.terminal = True
x0 = 1e-3
sol = solve_ivp(lane_emden, (x0, 10), [1 - x0**2 / 6 + x0**4 / 40,
                -x0 / 3 + x0**3 / 10], events=surface, rtol=1e-11,
                atol=1e-13, dense_output=True, method="DOP853")
xi1 = sol.t_events[0][0]
omega = -xi1**2 * sol.y_events[0][0][1]
C1 = 3 * pi * (4 * pi * omega) ** (-2 / 3)
bound = C1 / (2 ** (1 / 3) * A)
bound_rounded_input = 1.092 / (2 ** (1 / 3) * A)

# The profile itself, by quadrature: ratio and Euler equation
xi = np.linspace(x0, xi1, 40001)
theta = np.clip(sol.sol(xi)[0], 0, None)
xi, theta = np.append(0.0, xi), np.append(1.0, theta)
raw_number = radial_integrals(xi, theta**3)[0]
n_opt = theta**3 / raw_number
_, U_opt, I_opt = radial_integrals(xi, n_opt)
assert abs(U_opt / I_opt - C1) < 1e-5
charge = cumulative_trapezoid(4 * pi * xi**2 * n_opt, xi, initial=0)
outer = cumulative_trapezoid(4 * pi * xi * n_opt, xi, initial=0)
v_hartree = charge[1:] / xi[1:] + outer[-1] - outer[1:]
mu = v_hartree - 4 / 3 * C1 * n_opt[1:] ** (1 / 3)
assert np.ptp(mu[10:]) < 1e-5 and abs(mu[-1] - 2 * U_opt / 3) < 1e-5

# Direct maximization over piecewise-constant shells, no Euler equation
K = 120
edge = np.linspace(0, 1, K + 1)
lo, hi = edge[:-1], edge[1:]
vol = 4 * pi / 3 * (hi**3 - lo**3)
a_map = np.tril(np.ones((K, K)), -1) - np.diag(4 * pi / 3 * lo**3 / vol)
b_map = np.diag(4 * pi / 3 / vol)
inv_diff = np.zeros(K)
inv_diff[1:] = 1 / lo[1:] - 1 / hi[1:]
cross = a_map.T @ np.diag(hi**2 - lo**2) @ b_map
M = (a_map.T @ np.diag(inv_diff) @ a_map + (cross + cross.T) / 2
     + b_map.T @ np.diag((hi**5 - lo**5) / 5) @ b_map + np.ones((K, K)))


def minus_log_ratio(x):
    q = x**2
    n = q / vol
    U, N, I = q @ M @ q / 2, q.sum(), vol @ n ** (4 / 3)
    grad = -M @ q / U + 2 / (3 * N) + 4 / 3 * n ** (1 / 3) / I
    return -np.log(U) + 2 / 3 * np.log(N) + np.log(I), 2 * x * grad


start = np.sqrt(vol) * (1 - (lo + hi) / 2)
start /= np.linalg.norm(start)
best = minimize(minus_log_ratio, start, jac=True, method="L-BFGS-B",
                options={"maxiter": 5000, "maxfun": 10000,
                         "ftol": 1e-14, "gtol": 1e-9})
C1_shells = np.exp(-best.fun)
assert 0 < C1 - C1_shells < 2e-3  # shells can only approach from below


# Ellipsoidal Gaussians: departure from a sphere lowers U/I
def gaussian_ratio(sigma):
    sigma = np.array(sigma)
    mean_inverse = 2 / np.sqrt(pi) * quad(
        lambda t: np.prod(1 / np.sqrt(1 + 4 * sigma**2 * t**2)),
        0, np.inf)[0]
    I = (1.5 * pi) ** 1.5 / (2 * pi) ** 2 * np.prod(sigma) ** (-1 / 3)
    return mean_inverse / 2 / I


round_ratio = gaussian_ratio([1, 1, 1])
long_ratio = gaussian_ratio([1, 1, 3])
assert round_ratio < C1
for shape in ([1, 1, 3], [0.5, 1, 2], [1, 1, 0.2]):
    assert gaussian_ratio(shape) < round_ratio

# Exchange from antisymmetrized products of three orbitals on an axis
expo = np.array([0.8, 0.5, 1.2])
zc = np.array([-1.0, 0.0, 1.5])


def pair(i, j):
    p = expo[i] + expo[j]
    centre = (expo[i] * zc[i] + expo[j] * zc[j]) / p
    return p, centre, np.exp(-expo[i] * expo[j] / p * (zc[i] - zc[j]) ** 2)


S = np.zeros((3, 3))
g = np.zeros((3, 3, 3, 3))
for i, j in product(range(3), repeat=2):
    p, P, kp = pair(i, j)
    S[i, j] = (pi / p) ** 1.5 * kp
    for k, l in product(range(3), repeat=2):
        q, Q, kq = pair(k, l)
        t = p * q / (p + q) * (P - Q) ** 2
        boys = 1.0 if t < 1e-12 else np.sqrt(pi / t) * erf(np.sqrt(t)) / 2
        g[i, j, k, l] = (2 * pi**2.5 / (p * q * np.sqrt(p + q))
                         * kp * kq * boys)
w, V = np.linalg.eigh(S)
X = V @ np.diag(w**-0.5) @ V.T
g = np.einsum("abcd,ai,bj,ck,dl->ijkl", g, X, X, X, X, optimize=True)


def exchange_and_hartree(up, down):
    orbs = [(i, 0) for i in up] + [(i, 1) for i in down]
    count, repulsion = len(orbs), 0.0
    for perm in permutations(range(count)):
        sign = round(np.linalg.det(np.eye(count)[list(perm)]))
        image = [orbs[m] for m in perm]
        for i in range(count):
            for j in range(i + 1, count):
                rest = all(orbs[m] == image[m] for m in range(count)
                           if m not in (i, j))
                spins = (orbs[i][1] == image[i][1]
                         and orbs[j][1] == image[j][1])
                if rest and spins:
                    repulsion += sign * g[orbs[i][0], image[i][0],
                                          orbs[j][0], image[j][0]]
    U = sum(g[a[0], a[0], b[0], b[0]] for a in orbs for b in orbs) / 2
    return repulsion - U, U


ex_one, U_one = exchange_and_hartree([0], [])
ex_two, U_two = exchange_and_hartree([0], [0])
assert abs(ex_one + U_one) < 1e-12
assert abs(ex_two + U_two / 2) < 1e-12
ex_mixed = exchange_and_hartree([0, 1], [2])[0]
ex_scaled = (exchange_and_hartree([0, 1], [0, 1])[0]
             + exchange_and_hartree([2], [2])[0]) / 2
assert abs(ex_mixed - ex_scaled) < 1e-11

# Nonspherical two-electron density from the first of these orbitals
node, weight = np.polynomial.legendre.leggauss(160)
z, wz = 9 * node, 9 * weight
rho, wr = 4.5 * (node + 1), 4.5 * weight
phi = sum(X[k, 0] * np.exp(-expo[k] * (rho[:, None] ** 2
          + (z[None, :] - zc[k]) ** 2)) for k in range(3))
area = 2 * pi * (rho * wr)[:, None] * wz[None, :]
assert abs(np.sum(area * 2 * phi**2) - 2) < 1e-7
ratio_nonspherical = -ex_two / (A * np.sum(area * (2 * phi**2) ** (4 / 3)))
assert ratio_nonspherical < bound

# Worked two-electron densities
r = np.linspace(0, 30, 60001)
rb = np.linspace(0, 1, 20001)
n_exp = 2 / pi * np.exp(-2 * r)
cases = {
    "ball, radius 1 bohr": (rb, np.full_like(rb, 1.5 / pi)),
    "Gaussian exp(-r^2)": (r, 2 * pi**-1.5 * np.exp(-r**2)),
    "exponential exp(-2r)": (r, n_exp),
    "Lane-Emden": (xi, 2 * n_opt)}
table = {}
for name, (grid, dens) in cases.items():
    N, U, I = radial_integrals(grid, dens)
    assert abs(N - 2) < 1e-5
    table[name] = (U, I, -U / 2, -A * I, U / (2 * A * I))
    assert table[name][4] < bound + 1e-5  # quadrature error
assert abs(table["exponential exp(-2r)"][0] - 1.25) < 1e-5
assert abs(table["Lane-Emden"][4] - bound) < 1e-5


# Local ratio from the conventional exchange energy density -n v_H / 4
def v_exp(x):
    return 2 * (1 / x - np.exp(-2 * x) * (1 + 1 / x))


def local_ratio(x):
    return v_exp(x) / (4 * A * (2 / pi * np.exp(-2 * x)) ** (1 / 3))


ex_local = -trapezoid(pi * r[1:] ** 2 * n_exp[1:] * v_exp(r[1:]), r[1:])
assert abs(ex_local - table["exponential exp(-2r)"][2]) < 1e-5
assert local_ratio(5.0) > bound and local_ratio(10.0) > local_ratio(5.0)

# Semilocal functionals at alpha = 0, evaluated by libxc
ni = numint.NumInt()


def enhancement(code, kind, n, slope):
    rows = [n, slope, 0 * n, 0 * n]
    if kind == "MGGA":
        rows.append(slope**2 / (8 * n))
    exc = ni.eval_xc_eff(code, np.array(rows), deriv=1, xctype=kind)[0]
    return np.ravel(exc) / (-A * n ** (1 / 3))


s = np.array([0.001, 0.5, 1.0, 2.0, 3.0, 5.0])
unit = np.ones_like(s)
F_scan = enhancement("MGGA_X_SCAN,", "MGGA", unit, 2 * k_fermi * s)
F_pbe = enhancement("GGA_X_PBE,", "GGA", unit, 2 * k_fermi * s)
assert np.all(F_scan < 1.174 + 1e-6) and np.all(np.diff(F_scan) < 1e-9)
assert abs(F_scan[0] - 1.174) < 1e-5

# Rippled ball: s = 3 nearly everywhere, two electrons, thin edge
s0, half_periods, delta = 3.0, 400, 5e-4
kappa = 2 / 3 * k_fermi * s0
R = (1.5 / pi) ** (1 / 3)
for _ in range(12):
    h = R / half_periods
    r_in = np.linspace(0, R, 40 * half_periods + 1)
    m = 1 + kappa * h * (1 - np.abs((r_in / h) % 2 - 1))
    r_out = R + np.linspace(0, 14 * delta, 4001)
    n_out = np.exp(-(r_out - R) / delta)
    r_rip = np.concatenate([r_in, r_out])
    n_rip = np.concatenate([m**-3, n_out])
    N_rip, U_rip, I_rip = radial_integrals(r_rip, n_rip)
    R *= (2 / N_rip) ** (1 / 3)
assert abs(N_rip - 2) < 1e-5
slope_rip = np.concatenate([3 * kappa * m**-4, n_out / delta])
ripple = {}
for code, kind in (("GGA_X_PBE,", "GGA"), ("MGGA_X_SCAN,", "MGGA")):
    F = enhancement(code, kind, n_rip, slope_rip)
    ripple[kind] = trapezoid(4 * pi * r_rip**2 * n_rip ** (4 / 3) * F,
                             r_rip) / I_rip
exact_ripple = U_rip / (2 * A * I_rip)
assert abs(ripple["GGA"] - F_pbe[4]) < 0.01  # edge of finite thickness
assert abs(ripple["MGGA"] - F_scan[4]) < 0.01
assert ripple["GGA"] > bound > ripple["MGGA"]
assert exact_ripple < bound

print(f"LDA exchange constant A (dimensionless): {A:.6f}")
print(f"A from quadrature of exchange hole: {A_from_hole:.6f}")
print(f"polarized constant 2^(1/3) A: {2 ** (1 / 3) * A:.6f}")
print(f"Lane-Emden first zero xi1: {xi1:.6f}")
print(f"Lane-Emden omega: {omega:.6f}")
print(f"C1 from Lane-Emden formula: {C1:.6f}")
print(f"C1 from quadrature of the profile: {U_opt / I_opt:.6f}")
print(f"C1 from {K} shells, direct maximization: {C1_shells:.6f}")
print(f"U/I one electron, round Gaussian: {round_ratio:.5f}")
print(f"U/I one electron, Gaussian widths 1,1,3: {long_ratio:.5f}")
print(f"two-electron constant C1/2^(1/3): {C1 / 2 ** (1 / 3):.6f}")
print(f"two-electron constant from 1.092: {1.092 / 2 ** (1 / 3):.6f}")
print(f"bound on E_x/E_x_LDA, unrounded C1: {bound:.5f}")
print(f"bound on E_x/E_x_LDA from 1.092: {bound_rounded_input:.5f}")
print("Two-electron densities (U, I, E_x, E_x_LDA in hartree):")
for name, (U, I, ex, lda, ratio) in table.items():
    print(f"{name}: U={U:.5f} I={I:.5f} E_x={ex:.5f} "
          f"LDA={lda:.5f} ratio={ratio:.4f}")
print(f"Lane-Emden density radius (bohr): {xi1:.4f}")
print(f"three-centre orbital, E_x (hartree): {ex_two:.5f}")
print(f"three-centre orbital, ratio: {ratio_nonspherical:.4f}")
print(f"three electrons, E_x direct (hartree): {ex_mixed:.6f}")
print(f"three electrons, E_x spin-scaled (hartree): {ex_scaled:.6f}")
for x in (1.0, 5.0, 10.0):
    print(f"exponential, local ratio at r={x:g} bohr: {local_ratio(x):.3f}")
for a, b, c in zip(s, F_scan, F_pbe):
    print(f"s={a:g}: F SCAN(alpha=0)={b:.4f}, F PBE={c:.4f}")
print(f"rippled ball: s0={s0:g}, radius={r_in[-1]:.4f} bohr")
print(f"rippled ball: half-periods={half_periods}, edge={delta:g} bohr")
print(f"rippled ball, n^(-1/3) amplitude (bohr): {kappa * h:.4f}")
print(f"rippled ball, exact ratio: {exact_ripple:.4f}")
print(f"rippled ball, PBE ratio: {ripple['GGA']:.4f}")
print(f"rippled ball, SCAN ratio: {ripple['MGGA']:.4f}")
print("all tests passed")
```

Running it gives:

```
LDA exchange constant A (dimensionless): 0.738559
A from quadrature of exchange hole: 0.738558
polarized constant 2^(1/3) A: 0.930526
Lane-Emden first zero xi1: 6.896849
Lane-Emden omega: 2.018236
C1 from Lane-Emden formula: 1.091817
C1 from quadrature of the profile: 1.091817
C1 from 120 shells, direct maximization: 1.091738
U/I one electron, round Gaussian: 1.08866
U/I one electron, Gaussian widths 1,1,3: 0.97854
two-electron constant C1/2^(1/3): 0.866576
two-electron constant from 1.092: 0.866721
bound on E_x/E_x_LDA, unrounded C1: 1.17333
bound on E_x/E_x_LDA from 1.092: 1.17353
Two-electron densities (U, I, E_x, E_x_LDA in hartree):
ball, radius 1 bohr: U=2.40000 I=1.56319 E_x=-1.20000 LDA=-1.15450 ratio=1.0394
Gaussian exp(-r^2): U=1.59577 I=0.92340 E_x=-0.79788 LDA=-0.68199 ratio=1.1699
exponential exp(-2r): U=1.25000 I=0.72584 E_x=-0.62500 LDA=-0.53607 ratio=1.1659
Lane-Emden: U=0.86996 I=0.50195 E_x=-0.43498 LDA=-0.37072 ratio=1.1733
Lane-Emden density radius (bohr): 6.8968
three-centre orbital, E_x (hartree): -1.03890
three-centre orbital, ratio: 1.1543
three electrons, E_x direct (hartree): -1.581774
three electrons, E_x spin-scaled (hartree): -1.581774
exponential, local ratio at r=1 bohr: 1.118
exponential, local ratio at r=5 bohr: 4.411
exponential, local ratio at r=10 bohr: 61.838
s=0.001: F SCAN(alpha=0)=1.1740, F PBE=1.0000
s=0.5: F SCAN(alpha=0)=1.1729, F PBE=1.0514
s=1: F SCAN(alpha=0)=1.1657, F PBE=1.1724
s=2: F SCAN(alpha=0)=1.1385, F PBE=1.4197
s=3: F SCAN(alpha=0)=1.1065, F PBE=1.5714
s=5: F SCAN(alpha=0)=1.0456, F PBE=1.7013
rippled ball: s0=3, radius=0.7858 bohr
rippled ball: half-periods=400, edge=0.0005 bohr
rippled ball, n^(-1/3) amplitude (bohr): 0.0122
rippled ball, exact ratio: 1.0399
rippled ball, PBE ratio: 1.5718
rippled ball, SCAN ratio: 1.1053
all tests passed
```
